# Where Electronic Stopping Overtakes Nuclear Stopping for Boron in Silicon

## Problem

A boron ion ($Z_1=5$, $M_1=11.0093$ u) enters amorphous silicon ($Z_2=14$, $M_2=28.085$ u) with 20 keV. It loses energy to recoiling atoms (nuclear stopping) and to electrons (electronic stopping).

1. Using the universal nuclear formula and the Lindhard-Scharff electronic formula, find the energy at which the two losses are equal.
2. Estimate the path travelled before the ion slows to that energy, taking the loss as continuous at its mean rate.
3. Decide how firmly the model fixes the answer.

Let $E$ be the laboratory energy of the ion, $N$ the number of target atoms per volume, and $S$ a stopping cross section, so that $-dE/dx=N(S_n+S_e)$ along the path. Write $q^2=e^2/(4\pi\varepsilon_0)=1.4400$ eV nm, $a_0=0.05292$ nm for the Bohr radius and $v_0=q^2/\hbar$ for the Bohr speed. The crystal cell, with edge 0.5431 nm and eight atoms, gives $N=8/(0.5431\ \text{nm})^3=49.94$ nm$^{-3}$, which is also used for the amorphous target. Amorphous silicon is in fact about 2% less dense. This lengthens the path found below by about 2% and leaves the crossover unchanged.

## Nuclear stopping

Treat each encounter as an elastic collision with one free atom at rest. In the centre-of-mass frame the target atom has speed $V=M_1v/(M_1+M_2)$, where $v$ is the ion speed. The collision turns its velocity through an angle $\theta$ without changing its magnitude, so the velocity changes by $2V\sin(\theta/2)$. In the laboratory the atom started at rest, and this change is its recoil speed. The energy transferred is therefore

$$T=\tfrac12M_2\,4V^2\sin^2\frac{\theta}{2}=\gamma E\sin^2\frac{\theta}{2},\qquad \gamma=\frac{4M_1M_2}{(M_1+M_2)^2}=0.8092 .$$

In a length $dx$ the ion meets $N\,dx\,2\pi b\,db$ atoms with impact parameters between $b$ and $b+db$. Hence $S_n=2\pi\int_0^\infty T\,b\,db$.

The angle follows from the relative motion, whose energy is $E_r=M_2E/(M_1+M_2)$. Take the potential energy as $V(r)=(Z_1Z_2q^2/r)\,\Phi(r/a)$. Conservation of angular momentum gives $r^2\dot\psi=vb$ for the polar angle $\psi$, and conservation of energy gives $\dot r=\pm v\sqrt{1-V(r)/E_r-b^2/r^2}$. Dividing the two and counting the incoming and outgoing halves of the orbit,

$$\theta=\pi-2b\int_{r_{\min}}^\infty\frac{dr}{r^2\sqrt{1-V(r)/E_r-b^2/r^2}} .$$

With $x=r/a$, $B=b/a$ and

$$\varepsilon=\frac{aE_r}{Z_1Z_2q^2}=\frac{aM_2E}{Z_1Z_2q^2(M_1+M_2)},$$

the ratio $V/E_r$ becomes $\Phi(x)/(\varepsilon x)$, so $\theta$ depends on $\varepsilon$ and $B$ alone. Define $s_n(\varepsilon)=2\varepsilon\int_0^\infty\sin^2(\theta/2)\,B\,dB$. Then

$$S_n=2\pi a^2\gamma E\int_0^\infty\sin^2\frac{\theta}{2}\,B\,dB=\frac{\pi a^2\gamma E}{\varepsilon}s_n=4\pi aZ_1Z_2q^2\frac{M_1}{M_1+M_2}\,s_n(\varepsilon).$$

The last form uses $E/\varepsilon=Z_1Z_2q^2(M_1+M_2)/(aM_2)$.

The universal screening function is an adopted input:

$$\Phi=0.1818e^{-3.2x}+0.5099e^{-0.9423x}+0.2802e^{-0.4029x}+0.02817e^{-0.2016x},$$

with $a=0.8854a_0/(Z_1^{0.23}+Z_2^{0.23})=0.01427$ nm. Its stopping integral is represented by the fit

$$s_n(\varepsilon)=\frac{\ln(1+1.1383\varepsilon)}{2D},\qquad D=\varepsilon+0.01321\varepsilon^{0.21226}+0.19593\varepsilon^{1/2}.$$

For boron in silicon, $\varepsilon=0.10172\,E/\text{keV}$ and $NS_n=254.2\,s_n$ eV/nm.

## Electronic stopping

The Lindhard-Scharff formula, the second adopted input, is

$$S_e=8\pi q^2a_0\frac{Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\frac{v}{v_0},\qquad v=\sqrt{2E/M_1}.$$

It contains an empirical factor $Z_1^{1/6}$ and is meant for $v\ll Z_1^{2/3}v_0=2.92v_0$. The charge factor is $3.547$, and

$$NS_e=20.53\sqrt{E/\text{keV}}\ \text{eV/nm}.$$

A simple model shows why the loss is proportional to $v$ and gives its size independently. Use atomic units, with $\hbar$, the electron mass and $q^2$ equal to one. Electrons that cross from the target atom to the moving ion must be brought to its speed, and each takes momentum $v$ from it. Electrons leaving the ion already share its mean velocity and do not slow it.

Place the crossing plane midway between the nuclei. If $U$ is the local depth of the potential well and electron states are filled up to zero energy, then $k_F^2/2=U$. The one-way flux, including two spin states, is

$$\frac{2}{(2\pi)^3}\,2\pi\int_0^{k_F}k^3dk\int_0^{\pi/2}\cos\alpha\sin\alpha\,d\alpha=\frac{k_F^4}{16\pi^2}=\frac{U^2}{4\pi^2}.$$

The force on the ion is $v$ times this flux integrated over the plane. Integrating the force along every straight path, and then over all impact parameters, covers all separations $\mathbf R$ once:

$$S=v\int_0^\infty4\pi R^2dR\int_0^\infty2\pi\rho\,d\rho\,\frac{U^2}{4\pi^2}=2v\int_0^\infty R^2dR\int_0^\infty\rho\,d\rho\,U^2.$$

A point of the plane lies at $s=\sqrt{\rho^2+R^2/4}$ from either nucleus. At fixed $R$, $\rho\,d\rho=s\,ds$ with $s\ge R/2$. Exchanging the order of integration gives $\int_0^{2s}R^2dR=8s^3/3$, and

$$S=\frac{16}{3}v\int_0^\infty s^4U(s)^2ds .$$

Now approximate $U$ by the Thomas-Fermi potential of one atom with $Z=Z_1+Z_2=19$: $U=(Z/s)\chi(s/a_T)$, $a_T^3=9\pi^2/(128Z)$. Substituting $s=a_Tx$,

$$S=\frac{16}{3}\,\frac{9\pi^2}{128}\,Z\,J\,v,\qquad J=\int_0^\infty x^2\chi^2dx=1.849 .$$

Here $\chi''=\chi^{3/2}/\sqrt{x}$, $\chi(0)=1$, $\chi(\infty)=0$ was solved by collocation. This loss is 1.459 times the Lindhard-Scharff value. The ratio depends on the choice of $U$: taking instead the sum of the separate Thomas-Fermi potentials of boron and silicon gives 2.72. The model supports the dependence on $v$ and the order of magnitude, but it does not derive the Lindhard-Scharff prefactor.

## The crossover

The density cancels from $NS_n=NS_e$, leaving

$$254.2\,s_n(0.10172\,E/\text{keV})=20.53\sqrt{E/\text{keV}} .$$

Three energies bracket the solution:

| $E$ (keV) | $\varepsilon$ | $s_n$ | $NS_n$ (eV/nm) | $NS_e$ (eV/nm) |
|---:|---:|---:|---:|---:|
| 10 | 1.017 | 0.3131 | 79.6 | 64.9 |
| 15 | 1.526 | 0.2824 | 71.8 | 79.5 |
| 20 | 2.034 | 0.2573 | 65.4 | 91.8 |

The crossing lies between 10 and 15 keV. To locate it by hand, let $p=d\ln S_n/d\ln E$. Differentiating the fit gives

$$p=\frac{1.1383\varepsilon}{(1+1.1383\varepsilon)\ln(1+1.1383\varepsilon)}-\frac{\varepsilon+0.21226(0.01321)\varepsilon^{0.21226}+\frac12(0.19593)\varepsilon^{1/2}}{D}.$$

Since $d\ln S_e/d\ln E=\tfrac12$, the function $\ln(S_n/S_e)$ has slope $p-\tfrac12$ in $\ln E$. One Newton step to its zero is

$$\ln E'=\ln E+\frac{\ln(S_n/S_e)}{\frac12-p}.$$

At 10 keV, $p=-0.2134$, so the step is $\ln(79.6/64.9)/0.7134=0.286$ and $E'=13.3$ keV. Solving the equation numerically gives

$$E_c=13.2\ \text{keV}=2.11\times10^{-15}\ \text{J},$$

where each stopping power is 74.5 eV/nm. Replacing the fit by numerical quadrature of the orbit integral moves the crossover to 13.1 keV, so the fit is not the main uncertainty.

Evaluating $S_n-S_e$ at 4000 logarithmically spaced energies from 0.01 to 1000 keV shows one change of sign: within this range, nuclear stopping is larger below $E_c$ and electronic stopping above it. The high-energy side has a simple limit. For $\varepsilon\gg1$, $D\to\varepsilon$ and the fit tends to $\ln(1.1383\varepsilon)/(2\varepsilon)$, so $S_n/S_e\propto\ln(1.1383\varepsilon)/\varepsilon^{3/2}$. Fast ions are deflected less, while the electronic drag grows with speed. This limit must still respect the low-speed condition on $S_e$. At the crossover $v=0.220v_0$, well inside it; at 1000 keV $v=1.91v_0$, where the condition is no longer met, so the top of the scan describes the formulas only.

## Path from 20 keV

If the ion loses energy continuously at its mean rate,

$$L=\int_{E_c}^{20\ \text{keV}}\frac{dE}{N(S_n+S_e)}=44.6\ \text{nm}$$

by quadrature. The size is easily seen: the total loss is 157.2 eV/nm at 20 keV and 149.0 eV/nm at the crossover. Their mean, 153.1 eV/nm, removes the required 6.83 keV in about 45 nm. This is distance along a bent path, not depth below the surface.

Individual ions differ widely. For independent collisions the numbers of events in each interval of $b$ are Poisson distributed, so the variance of the nuclear loss is

$$\Omega^2=NL\int_0^\infty T^2\,2\pi b\,db=2\pi NLa^2(\gamma E)^2\int_0^\infty\sin^4\frac{\theta}{2}\,B\,dB .$$

With the rate held at its 20 keV value, $\Omega=3.4$ keV, half of the mean total loss on this path. One head-on collision at 20 keV can transfer $\gamma E=16.2$ keV. The 45 nm is therefore a mean-rate estimate, not a sharp boundary reached by every ion. It is also somewhat shorter than the average path to $E_c$. A single collision can carry an ion past $E_c$, and the average overshoot is about 0.8 keV, so by then more than 6.83 keV has been lost. Sampling separate collisions at random, with the electronic loss kept continuous, gives an average path of about 50 nm.

## How firm is the crossover?

Multiply $S_e$ by a constant $\lambda$. The condition $\ln S_n=\ln\lambda+\ln S_e$, differentiated, gives $(p-\tfrac12)\,d\ln E_c=d\ln\lambda$, or

$$\frac{d\ln E_c}{d\ln\lambda}=-\frac{1}{\frac12-p}=-1.30,$$

with $p=-0.2692$ at $E_c$. A 10% stronger electronic drag lowers the crossover by about 12%. The curves cross at a modest angle, which amplifies errors in either prefactor.

The momentum-exchange model has $\lambda=1.459$. Solving again with this factor and the same nuclear fit gives 7.8 keV, outside the 10 to 20 keV interval. The local slope alone would predict $13.17\times1.459^{-1.30}=8.1$ keV. The actual shift is larger because $p$ is less negative at lower energy, which makes $\tfrac12-p$ smaller.

The screening function matters less. The krypton-carbon function,

$$\Phi=0.190945e^{-0.278544x}+0.473674e^{-0.637174x}+0.335381e^{-1.919249x},$$

with $a=0.8853a_0/(Z_1^{1/2}+Z_2^{1/2})^{2/3}$ and the Lindhard-Scharff drag unchanged, gives 14.4 keV from the orbit integral. With the length $a=0.8853a_0/(Z_1^{2/3}+Z_2^{2/3})^{1/2}$ the same function gives 15.8 keV, and the Thomas-Fermi function $\chi$ gives 13.3 and 14.6 keV with these two lengths, so these choices move the crossover by up to about 20%. A location between 10 and 20 keV is thus a result of the stated pair of formulas, not a bound on the crossover in a real wafer.

The calculation also assumes an amorphous target. In a crystal, an ion can travel along an open channel and avoid close collisions. At $E_c$, impact parameters above 0.1 nm supply 0.07% of $S_n$. If only these encounters are kept, with impact parameters still distributed at random as in the amorphous target, the nuclear loss falls from 74.5 to about 0.05 eV/nm. The loss in a real channel depends on where the ion travels within it, so this figure gives only the scale. It also rests on the tail of the screening function: the share above 0.1 nm is 0.12% to 0.37% for the krypton-carbon and Thomas-Fermi functions with the two lengths above. Unless the electronic loss falls by a similar factor, electronic stopping dominates at 13 keV by a wide margin, and the crossover found here does not apply to that ion.

By contrast, limiting the collision integral to a disc of area $N^{-2/3}$ around each atom has little effect in the amorphous model. This disc has radius $N^{-1/3}/\sqrt\pi=0.153$ nm, and larger impact parameters contribute 0.006% of $S_n$ at $E_c$.
